**False reflection from one bare hopping in a nonorthogonal chain**

For a uniform chain with on-site energy $\varepsilon$, hopping $t$ and overlap $s$, the correct coupling is $\tau=t-Es$. Using $t$ at one bond gives $R=(1-\lambda^2)^2/[(1-\lambda^2)^2+4\lambda^2\sin^2q]$, with $\lambda=t/\tau$ and $\cos q=(E-\varepsilon)/(2\tau)$. The program asserts that this formula agrees with a recursive Green-function calculation and with a direct solution of the site equations, and that the correct chain transmits fully. It also asserts that the recursion reproduces a dense matrix inverse for random blocks, and that a propagated wave packet is reflected as the packet-averaged formula predicts. The output shows $R=0.36$ at $E=-5$ eV for $\varepsilon=-5$ eV, $t=-2$ eV and $s=0.2$. Shifting the zero of energy moves this false reflection between 0 and 1, while the correct transmission stays at 1. In a two-orbital chain with two open channels, one bare bond lowers the transmission from 2.000 to 1.431.

## Numerical check

```python
"""Spurious reflection from a bare hopping in a nonorthogonal-basis recursion.

Uniform chain: on-site energy eps, hopping t, overlap s, A(E) = E*S - H.
The correct bond element of A is -(t - E*s) = -tau. If one bond uses -t:
    R = (1-lam^2)^2 / ((1-lam^2)^2 + 4 lam^2 sin(q)^2),  T = 1 - R,
    lam = t/tau,  cos(q) = (E-eps)/(2 tau).
The correct uniform chain has R = 0. Energies are in eV.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eig, eigh

ETA = 1e-9      # imaginary part of the retarded energy, eV


def reflection_formula(E, eps, t, s):
    tau = t - E * s
    lam2 = (t / tau) ** 2
    sin2 = 1 - ((E - eps) / (2 * tau)) ** 2
    return (1 - lam2) ** 2 / ((1 - lam2) ** 2 + 4 * lam2 * sin2)


def corner_green(diagonals, ups, downs):
    """Recursive first-to-last block of the inverse of a block-tridiagonal A."""
    g = np.linalg.inv(diagonals[0])
    corner = g
    for d, up, down in zip(diagonals[1:], ups, downs):
        g = np.linalg.inv(d - down @ g @ up)
        corner = -corner @ up @ g
    return corner


def lead_self_energy(d, outward, inward):
    """Self-energy from the modes that decay or travel away from the device."""
    n = len(d)
    zero, one = np.zeros((n, n)), np.eye(n)
    values, vectors = eig(np.block([[zero, one], [-inward, -d]]),
                          np.block([[one, zero], [zero, outward]]))
    keep = np.argsort(abs(values))[:n]
    modes = vectors[:n, keep]
    return -outward @ modes @ np.diag(values[keep]) @ np.linalg.inv(modes)


def transmission(E, H0, H1, S0, S1, bare_bond=False, cells=6):
    """Uniform chain; optionally the middle bond omits energy times overlap.

    The retarded energy is used in the interior as well as in the leads, so
    that a partial chain with a level exactly at E can still be inverted.
    """
    H0, H1, S0, S1 = [np.atleast_2d(np.array(x, float)) for x in (H0, H1, S0, S1)]
    z = E + 1j * ETA
    dz, uz, lz = z * S0 - H0, z * S1 - H1, z * S1.T - H1.T
    sigma_right = lead_self_energy(dz, uz, lz)
    sigma_left = lead_self_energy(dz, lz, uz)
    diagonals = [dz] * cells
    diagonals[0] = dz - sigma_left
    diagonals[-1] = dz - sigma_right
    ups, downs = [uz] * (cells - 1), [lz] * (cells - 1)
    if bare_bond:
        middle = cells // 2 - 1
        ups[middle], downs[middle] = -H1, -H1.T
    G = corner_green(diagonals, ups, downs)
    gamma_left = 1j * (sigma_left - sigma_left.conj().T)
    gamma_right = 1j * (sigma_right - sigma_right.conj().T)
    return np.trace(gamma_left @ G @ gamma_right @ G.conj().T).real


def site_equations(E, eps, t, s, bond):
    """Solve the two site equations next to a bond of strength 'bond'."""
    tau = t - E * s
    q = np.arccos((E - eps) / (2 * tau))
    if tau * np.sin(q) > 0:      # incoming wave must move to the right
        q = -q
    p = np.exp(1j * q)
    matrix = np.array([[E - eps - tau * p, -bond * p],
                       [-bond, (E - eps) * p - tau * p**2]])
    r, d = np.linalg.solve(matrix, np.array([-(E - eps) + tau / p, bond]))
    return r, d, q


eps, t, s, E0 = -5.0, -2.0, 0.2, -5.0
G0 = 2 * constants.e**2 / constants.h * 1e6
print(f"on-site {eps:.1f} eV, hopping {t:.1f} eV, overlap {s:.2f}")
print(f"imaginary part of the energy {ETA:.0e} eV")

# Recursion against a dense inverse, for unequal random blocks
rng = np.random.default_rng(4)
size, count = 2, 5
mask = np.kron(abs(np.subtract.outer(range(count), range(count))) <= 1,
               np.ones((size, size)))
Hr, Sr = [rng.normal(size=(size * count,) * 2) for _ in range(2)]
Hr = (Hr + Hr.T) * mask
Sr = np.eye(size * count) + 0.05 * (Sr + Sr.T) * mask
zr = 0.4 + 0.3j


def block(M, i, j):
    return M[size*i:size*(i+1), size*j:size*(j+1)]


A = zr * Sr - Hr
diag = [block(A, i, i) for i in range(count)]
dense = block(np.linalg.inv(A), 0, count - 1)
good = corner_green(diag, [block(A, i, i+1) for i in range(count-1)],
                    [block(A, i+1, i) for i in range(count-1)])
bad = corner_green(diag, [-block(Hr, i, i+1) for i in range(count-1)],
                   [-block(Hr, i+1, i) for i in range(count-1)])
error_good = np.linalg.norm(good - dense) / np.linalg.norm(dense)
error_bad = np.linalg.norm(bad - dense) / np.linalg.norm(dense)
assert error_good < 1e-10 and error_bad > 1e-3
print(f"random blocks, relative error: full {error_good:.0e}, bare {error_bad:.2f}")

# Band of the true chain, and of a chain with every overlap term dropped
k = np.linspace(-np.pi, np.pi, 2001)
band = (eps + 2 * t * np.cos(k)) / (1 + 2 * s * np.cos(k))
bare_band = eps + 2 * t * np.cos(k)
print(f"true band {band.min():.3f} to {band.max():.3f} eV")
print(f"band if all bonds are bare {bare_band.min():.3f} to {bare_band.max():.3f} eV")
ring = 40
shift = np.roll(np.eye(ring), 1, axis=0)
ring_levels = eigh(eps*np.eye(ring) + t*(shift+shift.T),
                   np.eye(ring) + s*(shift+shift.T), eigvals_only=True)
kr = 2 * np.pi * np.arange(ring) / ring
assert np.allclose(ring_levels, np.sort((eps+2*t*np.cos(kr))/(1+2*s*np.cos(kr))))
E_out = -8.0
T_true_out = transmission(E_out, eps, t, 1, s)
T_all_bare = transmission(E_out, eps, t, 1, 0)
assert abs(T_true_out) < 1e-6 and abs(T_all_bare - 1) < 1e-6
print(f"E = {E_out:.1f} eV: T true {abs(T_true_out):.4f}, all bonds bare {T_all_bare:.4f}")

# Group velocity by finite difference of the band
for kk in (0.7, 1.9, -1.1):
    def level(x):
        return (eps + 2*t*np.cos(x)) / (1 + 2*s*np.cos(x))
    slope = (level(kk + 1e-5) - level(kk - 1e-5)) / 2e-5
    tau_k = t - level(kk) * s
    assert abs(slope + 2*tau_k*np.sin(kk)/(1+2*s*np.cos(kk))) < 1e-7

# One bare bond: recursion, site equations and formula
print("one bare bond (tau in eV, |q| in units of pi, G in microsiemens):")
for E in (-6.0, -5.0, -4.0, -3.0, -2.0):
    T_good = transmission(E, eps, t, 1, s)
    T_bad = transmission(E, eps, t, 1, s, bare_bond=True)
    r, d, q = site_equations(E, eps, t, s, t)
    tau = t - E * s
    lam = t / tau
    r_closed = (lam**2-1)*np.exp(1j*q) / (np.exp(-1j*q)-lam**2*np.exp(1j*q))
    assert abs(T_good - 1) < 1e-6
    assert abs(r - r_closed) < 1e-10
    assert abs(abs(r)**2 + abs(d)**2 - 1) < 1e-10
    assert abs(abs(d)**2 - T_bad) < 1e-6
    assert abs(1 - T_bad - reflection_formula(E, eps, t, s)) < 1e-6
    print(f" E {E:.1f} eV: tau {tau:.2f}, lambda {lam:.4f}, |q| {abs(q)/np.pi:.4f},"
          f" R {abs(r)**2:.4f}, T {T_bad:.4f}, G {G0*T_bad:.2f}")
print(f"correct conductance 2e^2/h = {G0:.2f} microsiemens")

# Moving the zero of energy: same physical chain, same physical energy
print("origin shift C at the level E = on-site energy:")
reflections = []
for C in (-5.0, 0.0, 5.0, 10.0, 15.0):
    bare = t + C * s
    args = (E0 + C, eps + C, bare, 1, s)
    T_good = transmission(*args)
    R_bad = 1 - transmission(*args, bare_bond=True)
    r = site_equations(E0 + C, eps + C, bare, s, bare)[0]
    assert abs(T_good - 1) < 1e-6
    assert abs(R_bad - abs(r)**2) < 1e-6
    assert abs(R_bad - reflection_formula(E0 + C, eps + C, bare, s)) < 1e-6
    reflections.append(R_bad)
    lam = bare / (t - E0*s) + 0.0      # adding zero avoids a printed -0.0
    print(f" C {C:.1f} eV: bare hopping {bare:.1f} eV, lambda {lam:.1f},"
          f" correct T {T_good:.4f}, false R {abs(R_bad):.4f}")
assert max(reflections) - min(reflections) > 0.9

# Weak-error law at fixed q, and the band edge
E_phys = -4.0
print("weak error at fixed q (delta = E*s/tau):")
for E_small in (-0.2, -0.02):
    C = E_small - E_phys
    r, d, q = site_equations(E_small, eps + C, t + C*s, s, t + C*s)
    delta = E_small * s / (t - E_phys * s)
    weak = delta**2 / np.sin(q)**2
    assert abs(abs(r)**2 / weak - 1) < 2 * abs(delta)
    print(f" delta {delta:.5f}: R {abs(r)**2:.4e}, weak-error law {weak:.4e}")
E_edge = band.min() + 1e-6
r_edge = site_equations(E_edge, eps, t, s, t)[0]
assert abs(r_edge)**2 > 0.999
print(f"R at 1e-6 eV above the lower band edge {abs(r_edge)**2:.6f}")

# Wave packet in time: i hbar S dc/dt = H c, with and without one overlap
N, cut, start, width, k0, time = 600, 300, 170, 20.0, np.pi / 2, 130.0
n = np.arange(N)
packet = np.exp(-(n - start)**2 / (4 * width**2) + 1j * k0 * n)
hop = np.eye(N, k=1) + np.eye(N, k=-1)
H = eps * np.eye(N) + t * hop
S_full = np.eye(N) + s * hop
S_cut = S_full.copy()
S_cut[cut - 1, cut] = S_cut[cut, cut - 1] = 0.0
left_weight = []
for S in (S_full, S_cut):
    levels, V = eigh(H, S)
    c = V @ (np.exp(-1j * levels * time) * (V.T @ (S @ packet)))
    density = (c.conj() * (S @ c)).real
    left_weight.append(density[:cut].sum() / density.sum())
kf = 2 * np.pi * np.fft.fftfreq(N)
norm_k = 1 + 2 * s * np.cos(kf)
weight = abs(np.fft.fft(packet))**2 * norm_k
E_k = (eps + 2 * t * np.cos(kf)) / norm_k
R_average = (weight * reflection_formula(E_k, eps, t, s)).sum() / weight.sum()
assert abs(left_weight[0]) < 1e-5
assert abs(left_weight[1] - R_average) < 1e-4
time_fs = time * constants.hbar / constants.e * 1e15
print(f"wave packet: {N} sites, width {width:.0f} sites, run for {time_fs:.1f} fs")
print(f" reflected, full overlap {abs(left_weight[0]):.1e}")
print(f" reflected, one overlap removed {left_weight[1]:.5f}, formula {R_average:.5f}")

# Two orbitals per cell: compare with the number of open Bloch channels
H0 = np.array([[-5.0, 0.3], [0.3, -4.5]])
H1 = np.array([[-2.0, 0.2], [-0.1, -1.5]])
S0 = np.array([[1.0, 0.05], [0.05, 1.0]])
S1 = np.array([[0.20, 0.03], [-0.02, 0.15]])
E2 = -4.5
bloch = []
for kk in np.linspace(-np.pi, np.pi, 802):
    p = np.exp(1j * kk)
    bloch.append(eigh(H0 + H1*p + H1.T/p, S0 + S1*p + S1.T/p, eigvals_only=True))
crossings = np.count_nonzero(np.diff(np.sign(np.array(bloch) - E2), axis=0))
channels = crossings // 2
T2_good = transmission(E2, H0, H1, S0, S1)
T2_bad = transmission(E2, H0, H1, S0, S1, bare_bond=True)
assert channels > 0 and abs(T2_good - channels) < 1e-5
assert T2_bad < channels - 0.1
print(f"two-orbital chain at {E2:.1f} eV: open channels {channels},"
      f" correct T {T2_good:.4f}, one bare bond T {T2_bad:.4f}")

print("all tests passed")
```

Output:

```
on-site -5.0 eV, hopping -2.0 eV, overlap 0.20
imaginary part of the energy 1e-09 eV
random blocks, relative error: full 4e-16, bare 0.18
true band -6.429 to -1.667 eV
band if all bonds are bare -9.000 to -1.000 eV
E = -8.0 eV: T true 0.0000, all bonds bare 1.0000
one bare bond (tau in eV, |q| in units of pi, G in microsiemens):
 E -6.0 eV: tau -0.80, lambda 2.5000, |q| 0.2851, R 0.6440, T 0.3560, G 27.58
 E -5.0 eV: tau -1.00, lambda 2.0000, |q| 0.5000, R 0.3600, T 0.6400, G 49.59
 E -4.0 eV: tau -1.20, lambda 1.6667, |q| 0.6368, R 0.2561, T 0.7439, G 57.64
 E -3.0 eV: tau -1.40, lambda 1.4286, |q| 0.7532, R 0.2132, T 0.7868, G 60.96
 E -2.0 eV: tau -1.60, lambda 1.2500, |q| 0.8869, R 0.2948, T 0.7052, G 54.64
correct conductance 2e^2/h = 77.48 microsiemens
origin shift C at the level E = on-site energy:
 C -5.0 eV: bare hopping -3.0 eV, lambda 3.0, correct T 1.0000, false R 0.6400
 C 0.0 eV: bare hopping -2.0 eV, lambda 2.0, correct T 1.0000, false R 0.3600
 C 5.0 eV: bare hopping -1.0 eV, lambda 1.0, correct T 1.0000, false R 0.0000
 C 10.0 eV: bare hopping 0.0 eV, lambda 0.0, correct T 1.0000, false R 1.0000
 C 15.0 eV: bare hopping 1.0 eV, lambda -1.0, correct T 1.0000, false R 0.0000
weak error at fixed q (delta = E*s/tau):
 delta 0.03333: R 1.2998e-03, weak-error law 1.3445e-03
 delta 0.00333: R 1.3401e-05, weak-error law 1.3445e-05
R at 1e-6 eV above the lower band edge 0.999999
wave packet: 600 sites, width 20 sites, run for 85.6 fs
 reflected, full overlap 1.4e-10
 reflected, one overlap removed 0.36018, formula 0.36018
two-orbital chain at -4.5 eV: open channels 2, correct T 2.0000, one bare bond T 1.4311
all tests passed
```
